**Apex angle of a bent dihalide from the metal-isotope shift**

For a dihalide MX₂ with halogen mass m and metal isotopes M and M′, the program tests s = 1 − cos α = [(1 − R)/m]/(R/M − 1/M′), where α is the apex angle and R is the squared ratio of the heavy to the light harmonic wavenumber. Cartesian finite-difference Hessians for four angles and two force fields assert that there is one B₂ vibration, that its frequency formula holds, and that the angle is recovered. The error formula is asserted against a finite difference. A three-dimensional quantum calculation for a model with Morse bonds asserts basis convergence, the approach to the harmonic limit for large masses, and the negative sign of the angle bias in this model. For model bands at 700.0 and 690.6 cm⁻¹ the harmonic formula gives 118.8°, and a 0.1 cm⁻¹ uncertainty in their separation gives a range of 117.2° to 120.4°. The calculated anharmonic bias is −1.6°, which leads to a first-order corrected angle of 120.3°. The program also asserts that a model with the corrected angle reproduces the original apparent angle to within 0.5°; the output shows 118.7°.

## Program and output

```python
"""Apex angle of a bent dihalide MX2 from the metal-isotope shift.

Result under test, for harmonic wavenumbers w (metal M) and w' (metal M'):
    s = 1 - cos(alpha) = (1/mX)(1 - R) / (R/M - 1/M'),  R = (w'/w)^2
because the only B2 vibration obeys (2 pi c w)^2 = F (1/mX + s/M).
alpha: apex angle; mX: halogen mass; F = f_r - f_rr: B2 force constant.
Independent roads: Cartesian Hessians, and a three-dimensional quantum
calculation (total angular momentum zero) for the anharmonic fundamentals.
Masses are in u, lengths in angstrom, force constants in N/m.
"""
import numpy as np
from scipy.constants import h, hbar, c, k, e, atomic_mass
from scipy.linalg import eigh
from scipy.special import eval_legendre

CM = h * c * 100.0                              # joule per cm^-1
KIN = hbar**2 / (2 * atomic_mass * 1e-20) / CM  # cm^-1 u angstrom^2
SPRING = 1e-20 / CM                             # cm^-1/angstrom^2 per N/m
EV = e / CM                                     # cm^-1 per eV


def wavenumber(eigenvalue):
    """Wavenumber in cm^-1 from an eigenvalue in (N/m)/u."""
    return np.sqrt(eigenvalue / atomic_mass) / (2 * np.pi * c * 100)


def g_b2(m_x, metal, alpha):
    return 1 / m_x + (1 - np.cos(alpha)) / metal


def angle_from_bands(light_band, heavy_band, m_x, light, heavy):
    ratio = (heavy_band / light_band)**2
    s = (1 - ratio) / m_x / (ratio / light - 1 / heavy)
    assert 0 < s < 2, "bands give no real bent angle"
    return np.arccos(1 - s)


def hessian_b2(m_x, metal, alpha, r_e, field):
    """Antisymmetric planar eigenvalues from a Cartesian Hessian."""
    f_r, f_rr, f_ra, f_a = field
    half = alpha / 2
    start = np.array([0, 0, r_e * np.sin(half), r_e * np.cos(half),
                      -r_e * np.sin(half), r_e * np.cos(half)])

    def energy(xyz):
        b1, b2 = xyz[2:4] - xyz[:2], xyz[4:6] - xyz[:2]
        r1, r2 = np.linalg.norm(b1), np.linalg.norm(b2)
        bend = np.arccos(b1 @ b2 / (r1 * r2)) - alpha
        q1, q2 = r1 - r_e, r2 - r_e
        return (0.5 * f_r * (q1**2 + q2**2) + f_rr * q1 * q2
                + f_ra * (q1 + q2) * bend + 0.5 * f_a * bend**2)

    step, unit = 2e-4, np.eye(6)
    hess = np.zeros((6, 6))
    for i in range(6):
        for j in range(6):
            for a in (1, -1):
                for b in (1, -1):
                    hess[i, j] += a * b * energy(
                        start + step * (a * unit[i] + b * unit[j]))
    hess /= 4 * step**2
    mass = np.array([metal, metal, m_x, m_x, m_x, m_x])
    hess /= np.sqrt(np.outer(mass, mass))
    mirror = np.zeros((6, 6))
    for new, old, sign in ((0, 0, -1), (1, 1, 1), (2, 4, -1),
                           (3, 5, 1), (4, 2, -1), (5, 3, 1)):
        mirror[new, old] = sign
    project = (np.eye(6) - mirror) / 2
    return np.linalg.eigvalsh(project @ hess @ project)


# Harmonic tests: mode count, frequency, and recovered angle.
freq_error = angle_error = 0.0
fields = ((400.0, 20.0, 15.0, 60.0), (250.0, -12.0, -10.0, 35.0))
for field in fields:
    for degrees in (75, 100, 120, 150):
        alpha = np.radians(degrees)
        found = []
        for metal in (50.0, 54.0):
            values = hessian_b2(19.0, metal, alpha, 1.8, field)
            assert np.sum(np.abs(values) > 1e-5 * values[-1]) == 1
            direct = wavenumber(values[-1])
            formula = wavenumber((field[0] - field[1])
                                 * g_b2(19.0, metal, alpha))
            freq_error = max(freq_error, abs(direct / formula - 1))
            found.append(direct)
        back = angle_from_bands(*found, 19.0, 50.0, 54.0)
        angle_error = max(angle_error, abs(np.degrees(back) - degrees))
assert freq_error < 1e-6
assert angle_error < 0.01

# Worked example: round model inputs.
m_x, light, heavy = 19.0, 50.0, 54.0
band_l, band_h, band_error = 700.0, 690.6, 0.1
alpha = angle_from_bands(band_l, band_h, m_x, light, heavy)
ratio = (band_h / band_l)**2
s_value = 1 - np.cos(alpha)
g_l, g_h = g_b2(m_x, light, alpha), g_b2(m_x, heavy, alpha)
force = (2 * np.pi * c * 100 * band_l)**2 * atomic_mass / g_l
low = angle_from_bands(band_l, band_h + band_error, m_x, light, heavy)
high = angle_from_bands(band_l, band_h - band_error, m_x, light, heavy)
slope = (-2 * band_h / band_l**2 * g_l**2 * m_x
         / ((1 / light - 1 / heavy) * np.sin(alpha)))
d = 1e-3
slope_fd = (angle_from_bands(band_l, band_h + d, m_x, light, heavy)
            - angle_from_bands(band_l, band_h - d, m_x, light, heavy)) / (2*d)
assert abs(slope / slope_fd - 1) < 1e-4
linear_h = band_l * np.sqrt(g_b2(m_x, heavy, np.pi)
                            / g_b2(m_x, light, np.pi))
near_linear = angle_from_bands(band_l, linear_h + band_error,
                               m_x, light, heavy)

# Anharmonic model: rough bond depth, round remaining parameters.
r_e, f_rr, depth_ev, bend_ev = 1.8, 20.0, 5.0, 1.6
f_r = force + f_rr


def potential(r1, r2, cosine, alpha_e, morse):
    """Potential in cm^-1; both bond forms have the same curvature."""
    q1, q2 = r1 - r_e, r2 - r_e
    if morse:
        depth = depth_ev * EV
        a = np.sqrt(f_r * SPRING / (2 * depth))
        bonds = depth * ((1 - np.exp(-a * q1))**2
                         + (1 - np.exp(-a * q2))**2)
    else:
        bonds = 0.5 * f_r * SPRING * (q1**2 + q2**2)
    bend = np.arccos(np.clip(cosine, -1, 1)) - alpha_e
    return bonds + f_rr * SPRING * q1 * q2 + 0.5 * bend_ev * EV * bend**2


def fundamentals(metal, alpha_e, morse=True, scale=1.0, n_r=11, n_a=13):
    """Antisymmetric-stretch and bend fundamentals in cm^-1.

    Radau vectors R_i = r_i - shift*(r_1 + r_2) make the kinetic energy
    diagonal. All masses are multiplied by scale.
    """
    root = np.sqrt(metal / (metal + 2 * m_x))
    shift = (1 - root) / 2
    own, other = 1 + shift / root, shift / root
    kin = KIN / (m_x * scale)

    def v_radau(a, b, x):
        r1 = np.sqrt(own**2*a*a + other**2*b*b + 2*own*other*a*b*x)
        r2 = np.sqrt(own**2*b*b + other**2*a*a + 2*own*other*a*b*x)
        dot = own*other*(a*a + b*b) + (own**2 + other**2)*a*b*x
        return potential(r1, r2, dot / (r1 * r2), alpha_e, morse)

    square = (1 - shift)**2 + shift**2
    cross = 2 * shift * (1 - shift)
    radius = r_e * np.sqrt(square - cross * np.cos(alpha_e))
    x_e = r_e**2 * (square * np.cos(alpha_e) - cross) / radius**2
    assert abs(v_radau(radius, radius, x_e)) < 1e-6

    # Compact radial basis from a one-dimensional reference problem.
    width = 0.4 * scale**-0.25
    grid = np.linspace(radius - width, radius + width, 61)
    gap = np.subtract.outer(np.arange(61), np.arange(61))
    safe = np.where(gap == 0, 1, gap)
    t_full = np.where(gap == 0, np.pi**2 / 3,
                      2.0 * (-1.0)**np.abs(gap) / safe**2)
    t_full = t_full * kin / (grid[1] - grid[0])**2
    vec = eigh(t_full + np.diag(v_radau(grid, radius, x_e)))[1][:, :n_r]
    points, turn = eigh(vec.T @ (grid[:, None] * vec))
    vec = vec @ turn
    t_r = vec.T @ t_full @ vec

    # Compact angular basis from Legendre functions.
    size = 200
    x, weight = np.polynomial.legendre.leggauss(size)
    order = np.arange(size)
    leg = (eval_legendre(order[:, None], x[None, :])
           * np.sqrt((order[:, None] + 0.5) * weight[None, :]))
    l_full = leg.T @ ((order * (order + 1))[:, None] * leg)
    ref = 2 * kin / radius**2 * l_full + np.diag(v_radau(radius, radius, x))
    vec = eigh(ref)[1][:, :n_a]
    cosines, turn = eigh(vec.T @ (x[:, None] * vec))
    vec = vec @ turn
    l_a = vec.T @ l_full @ vec

    # Separate blocks, even and odd under exchange of the halogens.
    two = np.kron(t_r, np.eye(n_r)) + np.kron(np.eye(n_r), t_r)
    levels = []
    for sign in (1, -1):
        i, j = np.triu_indices(n_r, 0 if sign == 1 else 1)
        pair = np.zeros((n_r**2, len(i)))
        col = np.arange(len(i))
        pair[i * n_r + j, col] += 1
        pair[j * n_r + i, col] += sign
        pair /= np.linalg.norm(pair, axis=0)
        a, b = points[i], points[j]
        ham = np.kron(pair.T @ two @ pair, np.eye(n_a))
        ham += np.kron(np.diag(kin * (1 / a**2 + 1 / b**2)), l_a)
        v = v_radau(a[:, None], b[:, None], cosines[None, :])
        ham[np.diag_indices_from(ham)] += v.ravel()
        levels.append(eigh(ham, eigvals_only=True, subset_by_index=[0, 1]))
    return levels[1][0] - levels[0][0], levels[0][1] - levels[0][0]


def apparent(alpha_e, **options):
    a = fundamentals(light, alpha_e, **options)
    b = fundamentals(heavy, alpha_e, **options)
    return a[0], b[0], angle_from_bands(a[0], b[0], m_x, light, heavy), a[1]


nu_l, nu_h, alpha_morse, bend = apparent(alpha)
_, _, alpha_quad, _ = apparent(alpha, morse=False)
big_l, big_h, alpha_big, _ = apparent(alpha, n_r=13, n_a=16)
basis_band = abs(big_l - nu_l)
basis_angle = abs(np.degrees(alpha_big - alpha_morse))
assert basis_band < 0.02 and basis_angle < 0.1

w_l, w_h = wavenumber(force * g_l), wavenumber(force * g_h)
x_l, x_h = 1 - nu_l / w_l, 1 - nu_h / w_h
scaled = fundamentals(light, alpha, scale=100.0)[0] * 10
x_scaled = 1 - scaled / w_l
# The leading anharmonic fraction is proportional to 1/sqrt(mass scale).
assert abs(x_scaled / x_l - 0.1) < 0.02
assert x_l > x_h > 0
assert alpha_morse < alpha

corrected = 2 * alpha - alpha_morse
_, _, alpha_check, _ = apparent(corrected)
assert abs(np.degrees(alpha_check - alpha)) < 0.5


def deg(value):
    return np.degrees(value)


print(f"Hessian: largest relative frequency error {freq_error:.1e}")
print(f"Hessian: largest angle error {angle_error:.1e} deg")
print(f"Halogen mass {m_x:.1f} u")
print(f"Light and heavy metal masses {light:.1f}, {heavy:.1f} u")
print(f"Light and heavy bands {band_l:.1f}, {band_h:.1f} cm^-1")
print(f"Isotope shift {band_l - band_h:.1f} cm^-1")
print(f"Squared band ratio R {ratio:.6f}")
print(f"s = 1 - cos(alpha) {s_value:.4f}")
print(f"Apex angle, harmonic formula {deg(alpha):.2f} deg")
print(f"Apex angle, harmonic formula {alpha:.4f} rad")
print(f"G light, G heavy {g_l:.6f}, {g_h:.6f} u^-1")
print(f"B2 force constant F {force:.1f} N/m")
print(f"Uncertainty of band separation {band_error:.1f} cm^-1")
print(f"Angle range from it {deg(low):.2f} to {deg(high):.2f} deg")
print(f"d(alpha)/d(heavy band) {deg(slope):.2f} deg per cm^-1")
print(f"Linear molecule: heavy band {linear_h:.2f} cm^-1")
print(f"Linear molecule: shift {band_l - linear_h:.2f} cm^-1")
print(f"Linear, shift too small by 0.1 cm^-1: {deg(near_linear):.1f} deg")
print(f"Model bond length {r_e:.1f} angstrom")
print(f"Model Morse depth {depth_ev:.1f} eV")
print(f"Model bend constant {bend_ev:.1f} eV/rad^2")
print(f"Model f_r, f_rr {f_r:.1f}, {f_rr:.1f} N/m")
print(f"Model harmonic bands {w_l:.3f}, {w_h:.3f} cm^-1")
print(f"Model fundamentals {nu_l:.3f}, {nu_h:.3f} cm^-1")
print(f"Model harmonic shift {w_l - w_h:.3f} cm^-1")
print(f"Model fundamental shift {nu_l - nu_h:.3f} cm^-1")
print(f"Anharmonic fraction, light {100 * x_l:.4f} %")
print(f"Anharmonic fraction, heavy {100 * x_h:.4f} %")
print(f"Fraction with masses x100, light {100 * x_scaled:.4f} %")
print(f"Apparent angle, Morse bonds {deg(alpha_morse):.2f} deg")
print(f"Bias, Morse bonds {deg(alpha_morse - alpha):.2f} deg")
print(f"Bias, harmonic bonds {deg(alpha_quad - alpha):.2f} deg")
print(f"Larger basis moves light band by {basis_band:.1e} cm^-1")
print(f"Larger basis moves apparent angle by {basis_angle:.1e} deg")
print(f"First-order corrected angle {deg(corrected):.2f} deg")
print(f"Apparent angle from corrected model {deg(alpha_check):.2f} deg")
print(f"Model bend fundamental {bend:.1f} cm^-1")
for temperature in (10.0, 1000.0):
    population = np.exp(-bend * CM / (k * temperature))
    print(f"Bend v=1/v=0 population at {temperature:.0f} K {population:.2e}")
print("verified")
```

Printed output:

```
Hessian: largest relative frequency error 5.6e-09
Hessian: largest angle error 2.5e-07 deg
Halogen mass 19.0 u
Light and heavy metal masses 50.0, 54.0 u
Light and heavy bands 700.0, 690.6 cm^-1
Isotope shift 9.4 cm^-1
Squared band ratio R 0.973323
s = 1 - cos(alpha) 1.4811
Apex angle, harmonic formula 118.76 deg
Apex angle, harmonic formula 2.0728 rad
G light, G heavy 0.082254, 0.080060 u^-1
B2 force constant F 351.0 N/m
Uncertainty of band separation 0.1 cm^-1
Angle range from it 117.18 to 120.38 deg
d(alpha)/d(heavy band) -15.99 deg per cm^-1
Linear molecule: heavy band 688.71 cm^-1
Linear molecule: shift 11.29 cm^-1
Linear, shift too small by 0.1 cm^-1: 165.8 deg
Model bond length 1.8 angstrom
Model Morse depth 5.0 eV
Model bend constant 1.6 eV/rad^2
Model f_r, f_rr 371.0, 20.0 N/m
Model harmonic bands 700.000, 690.600 cm^-1
Model fundamentals 693.612, 684.396 cm^-1
Model harmonic shift 9.400 cm^-1
Model fundamental shift 9.216 cm^-1
Anharmonic fraction, light 0.9125 %
Anharmonic fraction, heavy 0.8984 %
Fraction with masses x100, light 0.0914 %
Apparent angle, Morse bonds 117.20 deg
Bias, Morse bonds -1.56 deg
Bias, harmonic bonds -0.48 deg
Larger basis moves light band by 9.9e-05 cm^-1
Larger basis moves apparent angle by 5.6e-04 deg
First-order corrected angle 120.32 deg
Apparent angle from corrected model 118.72 deg
Model bend fundamental 143.6 cm^-1
Bend v=1/v=0 population at 10 K 1.06e-09
Bend v=1/v=0 population at 1000 K 8.13e-01
verified
```
